Dear colleague,

Two different couplings are called "strong" in the Fermi dyad of CO2. One bends the mean field, the other mixes two nearly equal levels, and they set in at different strengths. Scaling separates them.

THE EQUATIONS

Let N vibrational modes have kinetic energies T_i and a total potential V, which includes the harmonic part. Take a product of normalised one-mode functions φ_i. Making the energy E = Σ⟨T_i⟩ + ⟨V⟩ stationary at fixed norms gives

[T_i + ⟨V⟩_(j≠i)] φ_i = ε_i φ_i,

where the average runs over all modes except i. Projecting on φ_i gives ε_i = ⟨T_i⟩ + ⟨V⟩. The sum of the ε_i counts ⟨V⟩ N times, so

E = Σ ε_i − (N−1)⟨V⟩.

Now let H0 be the sum of the bracketed operators, and ΔV = H − H0. A state m that differs from the reference 0 in mode i alone has ⟨0|H|m⟩ = ε_i^m ⟨φ_i|φ_i^m⟩ = 0, and ⟨0|H0|m⟩ = 0 too. Single-mode excitations therefore drop out, and for a nondegenerate reference

E2 = Σ_m |⟨0|ΔV|m⟩|² / (E0 − Em)

starts at two-mode excitations. Here E0 and Em are eigenvalues of H0, that is, sums of ε. First order is already inside E.

THE MODEL AND ITS PARAMETERS

I keep the symmetric stretch q and the two bends x, y, with ρ² = x² + y². All three coordinates are dimensionless, and energies are divided by hc:

H = (ω1/2)(p² + q²) + (ω2/2)(p_x² + p_y² + ρ²) + k q ρ².

The antisymmetric stretch and all other anharmonic terms are left out. Along q = −kρ²/ω1 the potential tends to −∞ at large ρ, so "levels" below means stationary mean-field values and perturbative levels of the central well.

Three energies leave two ratios: g = k²/(ω1ω2) and r = ω1/ω2. The sign of k drops out, because q → −q reverses it. In ordinary coordinates, with force constants K1 and K2, bend mass M2 and cubic constant C,

g = ħC² / (K1 K2^(3/2) M2^(1/2)).

At fixed forces, g falls as the inverse square root of the bend mass and does not depend on the stretch mass.

WEAK AND STRONG MEAN FIELD

The stretch feels a constant force, which displaces it to ⟨q⟩ = −k⟨ρ²⟩/ω1. The bends stay harmonic, with frequency uω2 and u² = 1 + 2k⟨q⟩/ω2. If the bends hold n − 1 quanta in total, ⟨ρ²⟩ = n/u. With γ = gn this closes to

u³ − u + 2γ = 0,
E = ω1(v1 + ½) + nω2(3u + 1/u)/4.

The branch that starts at u = 1 has these limits:

• Small γ: u = 1 − γ − (3/2)γ² + …, and the bend part of E is nω2(1 − γ/2 − γ²/2 + …).

• Large γ: u − u³ has its maximum at u = 1/√3, so the branch ends at γ_c = 1/(3√3). Just below the end, u ≈ 1/√3 + √[2(γ_c − γ)/√3]. The bend softens to ω2/√3, not to zero, and then the solution is lost.

The corresponding coupling is k_c = √[ω1ω2/(3√3 n)]. Bend excitation lowers it as n^(−1/2).

SLOW AND FAST STRETCH

What the mean field misses is, up to a constant, k(q − ⟨q⟩)(ρ² − ⟨ρ²⟩). It changes the stretch by one quantum and, from a bend ground state, raises one bend by two. The squared elements are (v1+1)/2 or v1/2 for q, and 1/(2u²) for each bend. With W = k/(√2 u),

E2 = W² [ −(v1+1)/(ω1 + 2uω2) + v1/(ω1 − 2uω2) ].

For the ground state at small g, the mean field lowers the energy by k²/(2ω1), and E2 lowers it by k²/(2(ω1 + 2ω2)). The ratio of the second to the first is r/(r + 2):

• Slow stretch, r → 0: the ratio is r/2 − r²/4 + …, so the mean field carries the leading shift.

• Fast stretch, r → ∞: the ratio is 1 − 2/r + …. The stretch then follows q = −kρ²/ω1 and the lowering is k²⟨ρ⁴⟩/(2ω1). Since ⟨ρ⁴⟩ = 2⟨ρ²⟩² in the bend ground state, the mean field gets half.

The leading forms r/2 and 1 cross at ω1 = 2ω2, which is also the harmonic Fermi condition.

FAR FROM AND NEAR THE RESONANCE

For one stretch quantum, the second term of E2 is W²/Δ, with Δ = ω1 − 2uω2. It diverges at Δ = 0. The partner is the symmetric combination of the two states with two quanta in one bend. Keeping these two levels and diagonalising gives, for Δ > 0, the shift of the upper one from the unmixed stretch level:

s = −Δ/2 + √(Δ²/4 + W²).

• Δ ≫ W: s = W²/Δ − W⁴/Δ³ + …. This is the perturbative regime, quadratic in k at fixed Δ.

• Δ ≪ W: s = W − Δ/2 + …. The shift is linear in W, and the splitting, 2√(Δ²/4 + W²), tends to twice W.

The leading forms cross at Δ = W. For small g and 0 < ω1 − 2ω2 ≪ ω1, this happens at k_F ≈ √2(ω1 − 2ω2).

Softening of the bend increases Δ if ω1 > 2ω2. If 2ω2/√3 < ω1 < 2ω2, it drives the model through resonance instead, at u = r/2.

NUMBERS FOR THE DYAD

I assume ω1 = 1350 cm⁻¹, ω2 = 670 cm⁻¹ and k = 70 cm⁻¹. These are round model parameters for a CO2-like molecule, and every value below belongs to that model.

Mean field, for the reference with empty bends:
g = 0.00542
u = 0.9945
lowering of the ground state = 1.82 cm⁻¹
further second-order change = −0.923 cm⁻¹

Dyad:
harmonic gap ω1 − 2ω2 = 10 cm⁻¹
mean-field gap Δ = 17.3 cm⁻¹
coupling W = 49.8 cm⁻¹
resonant term of E2, W²/Δ = 143 cm⁻¹
two-level shift s = 41.9 cm⁻¹
two-level splitting = 101 cm⁻¹

Second order overstates the two-level shift more than threefold. As a check on the two-level step, I diagonalised the model with 8 stretch levels and 6 bend levels of zero angular momentum. The splitting becomes 104 cm⁻¹.

The crossovers in k are:
resonance, Δ = W: k_F = 14.6 cm⁻¹
end of the mean-field branch, n = 1: k_c = 417 cm⁻¹
the same for two bend quanta, n = 3: 241 cm⁻¹

The assumed k lies above the first and below the other two. In this model the dyad is thus strongly mixed while its mean field is only weakly disturbed. The cure is to diagonalise the two resonant levels together and to keep E2 for the nonresonant terms.